# Lorentzian spectrum of a two-level random telegraph signal

## Problem

A single oxide trap in a small n-channel MOSFET captures and releases one electron, and the drain current switches between two levels that differ by $\Delta I$. Derive the one-sided power spectral density $S(f)$ of the drain current from the mean capture time $\tau_c$ and the mean emission time $\tau_e$. Find the variance and the corner frequency, and evaluate the result for a silicon device with a gate of 50 nm × 50 nm.

## Premises and conventions

1. The trap is either empty, $n=0$, or filled with one electron, $n=1$. The drain current is
$$I(t)=I_h-\Delta I\,n(t),$$
where $I_h$ is the current with the trap empty. All other noise sources are set to zero.
2. The times spent in the empty state are exponentially distributed with mean $\tau_c$, and those spent in the filled state are exponentially distributed with mean $\tau_e$. All these times are mutually independent.
3. Bias and temperature are constant, so $\tau_c$, $\tau_e$, $I_h$ and $\Delta I$ are constant. The process is stationary.
4. Angle brackets denote the ensemble average. The autocovariance is $C(t)=\langle I(0)I(t)\rangle-\langle I\rangle^2$.
5. The spectral density is one-sided: it is defined for $f>0$, and its integral over these frequencies is the variance. For a stationary process with an absolutely integrable autocovariance, the Wiener–Khinchin theorem then reads
$$S(f)=4\int_0^\infty C(t)\cos(2\pi f t)\,dt .$$

## Solution

### (a) From dwell times to a rate equation

The probability that an empty trap stays empty for a time $s$ is $e^{-s/\tau_c}$. If it has stayed empty up to $s$, the probability of a capture within the next interval $h$ is
$$1-\frac{e^{-(s+h)/\tau_c}}{e^{-s/\tau_c}}=1-e^{-h/\tau_c}=\frac{h}{\tau_c}+O(h^2).$$
This does not depend on $s$, so the past of the trap has no influence beyond its present state. The same argument gives the emission probability $h/\tau_e+O(h^2)$ for a filled trap.

Two or more switches within $h$ require both a capture and an emission in that interval. Their probability is at most $h^2/(\tau_c\tau_e)$ and belongs to the terms $O(h^2)$.

Let $P(t)$ be the probability that the trap is filled at time $t$, for a given state at $t=0$. The trap is filled at $t+h$ if it was filled and did not emit, or if it was empty and captured:
$$P(t+h)=P(t)\left(1-\frac{h}{\tau_e}\right)+\left[1-P(t)\right]\frac{h}{\tau_c}+O(h^2).$$
Subtracting $P(t)$, dividing by $h$ and letting $h\to0$ gives
$$\frac{dP}{dt}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e}=\frac{1}{\tau_c}-\frac{P}{\tau},\qquad \frac1\tau=\frac1{\tau_c}+\frac1{\tau_e}.$$

### (b) Stationary occupation and relaxation

In the stationary state $dP/dt=0$. The occupation probability is therefore
$$p=\frac{\tau}{\tau_c}=\frac{\tau_e}{\tau_c+\tau_e}.$$
With $1/\tau_c=p/\tau$ the rate equation becomes $d(P-p)/dt=-(P-p)/\tau$, whose solution is
$$P(t)=p+\left[P(0)-p\right]e^{-t/\tau}.$$
For a trap known to be filled at $t=0$, $P(0)=1$ and
$$P_{11}(t)=p+(1-p)e^{-t/\tau},\qquad t\ge0 .$$
The relaxation rate is the sum of the capture and emission rates.

### (c) Mean and variance

Since $n$ takes the values 0 and 1, $n^2=n$. Hence $\langle n\rangle=\langle n^2\rangle=p$, and the variance of $n$ is $p-p^2=p(1-p)$. The current is linear in $n$, so
$$\langle I\rangle=I_h-p\,\Delta I,\qquad \sigma_I^2=\Delta I^2\,p(1-p)=\Delta I^2\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}.$$

### (d) Autocovariance

The product $n(0)n(t)$ equals 1 if the trap is filled at both times and 0 otherwise. For $t\ge0$ its average is the probability of being filled at time 0, multiplied by the conditional probability of being filled at $t$:
$$\langle n(0)n(t)\rangle=p\,P_{11}(t)=p^2+p(1-p)e^{-t/\tau}.$$
The constant $I_h$ cancels in the autocovariance, and the factor $-\Delta I$ enters twice. Subtracting $p^2$ leaves
$$C(t)=\Delta I^2\,p(1-p)\,e^{-|t|/\tau}.$$
The absolute value extends the result to negative $t$, because stationarity gives $C(-t)=C(t)$. This function is absolutely integrable, so the condition of the Wiener–Khinchin theorem is met.

### (e) Fourier integral

With $\omega=2\pi f$, the cosine is the real part of $e^{i\omega t}$. Thus
$$\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=\mathrm{Re}\,\frac{1}{1/\tau-i\omega}=\frac{1/\tau}{(1/\tau)^2+\omega^2}.$$
The upper limit contributes nothing because $e^{-t/\tau}\to0$. The spectrum is therefore
$$S(f)=4\Delta I^2\,p(1-p)\,\frac{1/\tau}{(1/\tau)^2+(2\pi f)^2}.$$
The prefactor simplifies, since
$$\frac{p(1-p)}{\tau}=\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}\,\frac{\tau_c+\tau_e}{\tau_c\tau_e}=\frac{1}{\tau_c+\tau_e}.$$
This gives the required result:
$$\boxed{S(f)=\frac{4\,\Delta I^2}{(\tau_c+\tau_e)\left[\left(\dfrac1{\tau_c}+\dfrac1{\tau_e}\right)^2+(2\pi f)^2\right]}}$$

### (f) Plateau, corner and high-frequency limit

Letting $f\to0$ gives the plateau
$$S_0=\frac{4\Delta I^2\tau^2}{\tau_c+\tau_e}=4\Delta I^2\,p(1-p)\,\tau .$$
Dividing $S(f)$ by $S_0$ yields the Lorentzian form
$$S(f)=\frac{S_0}{1+(f/f_c)^2},\qquad f_c=\frac{1}{2\pi\tau}=\frac{1}{2\pi}\left(\frac1{\tau_c}+\frac1{\tau_e}\right).$$
At $f=f_c$ the density is half its plateau value. For $f\to\infty$,
$$f^2S(f)\to\frac{\Delta I^2}{\pi^2(\tau_c+\tau_e)},$$
so the spectrum falls as $1/f^2$ in this limit.

Three consequences follow.

- **Symmetry.** Exchanging $\tau_c$ and $\tau_e$ leaves $S(f)$ unchanged. The spectrum alone cannot tell which of the two times belongs to the empty trap.
- **Largest plateau.** Since $p(1-p)=\tfrac14-(p-\tfrac12)^2$, the plateau at fixed $\Delta I$ and $\tau$ is largest for $p=\tfrac12$, that is, for $\tau_c=\tau_e$.
- **Peak of $fS(f)$.** With $x=f/f_c$, $fS(f)=S_0f_c/(x+1/x)$. The denominator has its minimum 2 at $x=1$, so $fS(f)$ peaks at the corner frequency. Because $S_0f_c=2\sigma_I^2/\pi$, the peak height is $\sigma_I^2/\pi$.

### (g) Check of the normalisation

For any rate $k>0$,
$$\int_0^\infty\frac{df}{k^2+(2\pi f)^2}=\frac{1}{2\pi k}\Big[\arctan\frac{2\pi f}{k}\Big]_0^\infty=\frac{1}{4k}.$$
Setting $k=1/\tau$ gives
$$\int_0^\infty S(f)\,df=\frac{4\Delta I^2}{\tau_c+\tau_e}\,\frac{\tau}{4}=\Delta I^2\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}=\sigma_I^2 .$$
The area under the one-sided spectrum equals the variance from part (c), as the convention requires.

### (h) Numerical illustration

The gate has width $W=$ 50 nm and length $L=$ 50 nm. The device is a model silicon nMOSFET with the following assumed parameters:

- electron sheet density in the channel with the trap empty, $n_s=$ 5 × 10¹² cm⁻²;
- drain current with the trap empty, $I_h=$ 1000 nA;
- mean capture time, $\tau_c=$ 2 ms;
- mean emission time, $\tau_e=$ 0.5 ms.

**Current step.** The channel is taken as uniform, at a small drain voltage $V_D$ and with mobility $\mu$. It holds $N=n_sWL$ electrons, and its current is
$$I_h=q\mu n_s\frac{W}{L}V_D=\frac{q\mu V_D}{L^2}\,N .$$
The model assumes that a capture removes one electron from the channel, that the remaining charge is again uniform, and that $\mu$ and $V_D$ do not change. Replacing $N$ by $N-1$ then lowers the current by
$$\Delta I=\frac{q\mu V_D}{L^2}=\frac{I_h}{N}.$$
The numbers are $N=$ 125 and $\Delta I=$ 8.00 nA.

**Occupation and variance.** The trap is filled with probability $p=$ 0.200. The standard deviation of the current is $\sigma_I=\Delta I\sqrt{p(1-p)}=$ 3.20 nA.

**Corner and plateau.** The relaxation time is $\tau=$ 0.400 ms, which gives $f_c=$ 398 Hz. The plateau is $S_0=$ 1.64 × 10⁻²⁰ A²/Hz.

The boxed formula gives these values around the corner:

| Frequency | $f$ (Hz) | $S(f)$ (A²/Hz) |
|---|---|---|
| $f_c/10$ | 39.8 | 1.62 × 10⁻²⁰ |
| $f_c$ | 398 | 8.19 × 10⁻²¹ |
| $10f_c$ | 3980 | 1.62 × 10⁻²² |

**Answer.** For the model device, the random telegraph signal has a Lorentzian spectrum with a plateau of 1.64 × 10⁻²⁰ A²/Hz and a corner at 398 Hz.